# Kramers doublets of an effective-mass acceptor in 4H-SiC

A shallow acceptor in a cubic semiconductor has a fourfold ground level with total angular momentum 3/2. In 4H-SiC the hexagonal lattice adds a crystal field along the c axis, and this field is larger than the spin-orbit splitting of the valence band. This problem asks how the lowest four acceptor states then divide into two Kramers doublets, and which energy sets their separation.

**Model and conventions.** Energies are hole energies, so the lowest level is the ground state. The valence-band edge is built from three $p$-like Bloch functions, described by an angular momentum $\mathbf I$ with $I=1$, and a spin with Pauli matrices $\boldsymbol\sigma$. The envelope function has angular momentum $\mathbf L$, and $\mathbf F=\mathbf L+\mathbf I$. The $z$ axis is the c axis, and $m$ is the eigenvalue of $F_z+\sigma_z/2$. With $\mathbf k=-i\nabla$, the Hamiltonian is $H=H_0+H_1$, where

$$H_0=\frac{\hbar^2}{2m_0}\Big[(\gamma_1-2\gamma)k^2+6\gamma\big(k^2-(\mathbf k\cdot\mathbf I)^2\big)\Big]-\frac{e^2}{4\pi\varepsilon_0\varepsilon r},$$

$$H_1=-\Delta_{cr}\Big(I_z^2-\tfrac23\Big)-\frac{\Delta_{so}}3\,\mathbf I\cdot\boldsymbol\sigma .$$

The kinetic term is the spherical approximation. A Bloch state polarized across $\mathbf k$ has inverse mass $(\gamma_1-2\gamma)/m_0$, and one polarized along $\mathbf k$ has $(\gamma_1+4\gamma)/m_0$. For $\Delta_{cr}>0$ the crystal field puts the $I_z=\pm1$ holes lowest. Since $\mathbf I\cdot\boldsymbol\sigma$ equals $1$ for band angular momentum 3/2 and $-2$ for 1/2, $\Delta_{so}$ is the spin-orbit splitting of the band edge when $\Delta_{cr}=0$.

## (a) Project the perturbation on the ground level of $H_0$

*Find how $\mathbf I$ and $I_z^2$ act within the orbital ground level, allowing for a $d$-like part of the envelope.*

**Solution.** For $\gamma=0$ the ground level is a hydrogenic $1s$ envelope times three Bloch states, so $L=0$ and $F=1$. The $\gamma$ term conserves $\mathbf F$ and parity but is of second rank in $\mathbf k$, so it mixes in $L=2$. An $F=1$ state of even parity can contain no other $L$. With $w$ the weight of $L=2$,

$$|F{=}1,m_F\rangle=\sqrt{1-w}\,|L{=}0;m_F\rangle+\sqrt w\,|L{=}2;m_F\rangle .$$

The operators in $H_1$ do not act on the envelope, so they have no cross terms between $L=0$ and $L=2$. Each part can be treated alone.

For $L=2$ and $m_F=1$, write the state in terms of $|m_L,m_I\rangle$ as $a|2,-1\rangle+b|1,0\rangle+c|0,1\rangle$. It is the top state of its multiplet, so $F_+=L_++I_+$ must annihilate it. The coefficients of $|2,0\rangle$ and $|1,1\rangle$ give

$$\sqrt2\,a+2b=0,\qquad \sqrt2\,b+\sqrt6\,c=0 .$$

Hence $b=-\sqrt3\,c$ and $a=\sqrt6\,c$, and the three probabilities are $6/10$, $3/10$ and $1/10$. Therefore

$$\langle I_z\rangle=-\tfrac6{10}+\tfrac1{10}=-\tfrac12,\qquad \langle I_z^2\rangle=\tfrac7{10}.$$

For $m_F=0$ no new amplitudes are needed. By rotational symmetry, the sum of $\langle I_z^2\rangle$ over the three states is one third of the sum of $\langle\mathbf I^2\rangle=2$, that is, $2$. So $\langle I_z^2\rangle_{m_F=0}=2-2\cdot\frac7{10}=\frac6{10}$.

By the Wigner–Eckart theorem, within $F=1$ the vector $\mathbf I$ is proportional to $\mathbf F$, and $I_z^2-\frac23$ is proportional to $F_z^2-\frac23$. The first factor, $k_1$, is $\langle I_z\rangle$ at $m_F=1$. The second, $k_2$, is the difference of $\langle I_z^2\rangle$ between $m_F=1$ and $m_F=0$. Both equal 1 for $L=0$. For $L=2$ they are $-\frac12$ and $\frac7{10}-\frac6{10}=\frac1{10}$. Weighting the two parts,

$$k_1=(1-w)-\frac w2=1-\frac{3w}2,\qquad k_2=(1-w)+\frac w{10}=1-\frac{9w}{10}.$$

The bound hole thus feels reduced fields, $\delta=k_2\Delta_{cr}$ and $\Lambda=k_1\Delta_{so}$:

$$W=-\delta\Big(F_z^2-\tfrac23\Big)-\frac\Lambda3\,\mathbf F\cdot\boldsymbol\sigma .$$

This is first order in $H_1$; coupling to excited acceptor levels has been dropped.

## (b) Which other terms does the site symmetry allow?

*An acceptor on a silicon site has symmetry $C_{3v}$. Find the most general Hamiltonian of the six states.*

**Solution.** The orbital operators on a triplet are the identity, the three $F_i$ and five quadrupole operators quadratic in $F_i$. Time reversal changes the sign of $\mathbf F$ and $\boldsymbol\sigma$. The identity and the quadrupoles must therefore appear without spin, and $F_i$ must be multiplied by some $\sigma_j$.

The threefold rotation leaves one quadrupole, $F_z^2-\frac23$, since the others carry one or two units of angular momentum about $z$. Among the products $F_i\sigma_j$ it leaves $F_z\sigma_z$, $F_x\sigma_x+F_y\sigma_y$ and $F_x\sigma_y-F_y\sigma_x$. The mirror $x\to-x$ keeps the $x$ component of an axial vector and reverses the other two, so it forbids the last product. Apart from a common shift,

$$W=-\delta\Big(F_z^2-\tfrac23\Big)-\lambda_zF_z\sigma_z-\lambda_p(F_x\sigma_x+F_y\sigma_y).$$

Three constants remain. Part (a) is the case $\lambda_z=\lambda_p=\Lambda/3$. A central cell or an anisotropic mass can change the constants but cannot add a term within these six states.

## (c) Find the levels and the separation of the lowest doublets

**Solution.** Put $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. Then $F_x\sigma_x+F_y\sigma_y=F_+\sigma_-+F_-\sigma_+$, which conserves $m$. One hole has half-integer spin, so by Kramers' theorem $m$ and $-m$ are degenerate, and positive $m$ suffices.

The state $|1,\uparrow\rangle$ is alone at $m=\frac32$. Here $F_z^2-\frac23=\frac13$ and $F_z\sigma_z=1$, so

$$E_{3/2}=-\frac\delta3-\lambda_z .$$

At $m=\frac12$ the states are $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$. With $\langle1|F_+|0\rangle=\sqrt2$ their matrix is

$$\begin{pmatrix}-\delta/3+\lambda_z&-\sqrt2\,\lambda_p\\-\sqrt2\,\lambda_p&2\delta/3\end{pmatrix}.$$

The mean of the diagonal elements is $\delta/6+\lambda_z/2$ and half their difference is $(\lambda_z-\delta)/2$. Hence

$$E_{1/2}^{\mp}=\frac\delta6+\frac{\lambda_z}2\mp\sqrt{\Big(\frac{\delta-\lambda_z}2\Big)^2+2\lambda_p^2}.$$

Define $S=E_{1/2}^--E_{3/2}$, positive when $|m|=\frac32$ is lower. Subtraction gives

$$S=\frac\delta2+\frac{3\lambda_z}2-\sqrt{\Big(\frac{\delta-\lambda_z}2\Big)^2+2\lambda_p^2}.$$

For $\lambda_z=\lambda_p=\Lambda/3$ the quantity under the root is $\frac14\big[\delta^2-\frac23\delta\Lambda+\frac19\Lambda^2+\frac89\Lambda^2\big]$, so

$$\boxed{S=\tfrac12\Big[\delta+\Lambda-\sqrt{\delta^2-\tfrac23\delta\Lambda+\Lambda^2}\Big]}$$

The expression is unchanged when $\delta$ and $\Lambda$ are exchanged. For $\delta\ge0$ and $\Lambda\ge0$, neither field alone splits the lowest four states: $S=0$ if either vanishes. A negative $\delta$ is different, since with $\Lambda=0$ it gives $S=\delta$.

## (d) Examine weak, strong and reversed crystal fields

**Solution.** *Weak field, $|\delta|\ll\Lambda$.* Spin-orbit coupling first forms $\mathbf J=\mathbf F+\boldsymbol\sigma/2$, with the $J=\frac32$ quartet lowest. Its states are $|1,\uparrow\rangle$ and $\sqrt{1/3}\,|1,\downarrow\rangle+\sqrt{2/3}\,|0,\uparrow\rangle$, with their Kramers partners. In them $F_z^2-\frac23$ has the values $\frac13$ and $\frac13-\frac23=-\frac13$, so within the quartet

$$F_z^2-\tfrac23\;\to\;\tfrac13\big(J_z^2-\tfrac54\big).$$

The doublets move by $\mp\delta/3$, and the splitting is $2\delta/3$. For the next term set $x=\delta/\Lambda$ and expand to order $x^2$:

$$\sqrt{1-\tfrac23x+x^2}=1-\frac x3+\frac{x^2}2-\frac{x^2}{18}=1-\frac x3+\frac{4x^2}9 .$$

Therefore

$$S\simeq\frac{2\delta}3-\frac{2\delta^2}{9\Lambda}.$$

The correction comes from the $J=\frac12$ doublet, which pushes down the $|m|=\frac12$ member of the quartet.

*Strong positive field, $\delta\gg\Lambda$.* Exchanging the two parameters gives

$$S\simeq\frac{2\Lambda}3-\frac{2\Lambda^2}{9\delta}.$$

The four lowest states are now the orbital pair $F_z=\pm1$ times spin. They are degenerate in the crystal field, and spin-orbit coupling separates parallel from antiparallel spin. To see that $2\Lambda/3$ is an upper limit of $S$ in this model, write $R$ for the square root in the boxed formula. Then

$$\frac{dS}{d\delta}=\frac12\Big[1-\frac{\delta-\Lambda/3}R\Big],\qquad R^2=\Big(\delta-\frac\Lambda3\Big)^2+\frac{8\Lambda^2}9 .$$

Since $R>|\delta-\Lambda/3|$, the slope is positive, and $S$ rises towards $2\Lambda/3$ without reaching it.

*Reversed field, $\delta<0$.* Now $S<0$ and $|m|=\frac12$ is lowest. For $|\delta|\gg\Lambda$, $R\simeq|\delta|+\Lambda/3$ and $S\simeq-|\delta|+\Lambda/3$, which has no such limit within the six-state model. Once $|\delta|$ is comparable with the gap to excited envelopes, those levels must be included as well. The ground state is then the orbital singlet $F_z=0$ with its two spin states, and there is no low-lying quartet.

## (e) What remains if the crystal field distorts the envelope?

*Treat $\Delta_{cr}>0$ fully and $\Delta_{so}$ to first order.*

**Solution.** Solve $H_0-\Delta_{cr}(I_z^2-\frac23)$ first. It has axial symmetry, so $F_z$ is conserved, and its ground level is a pair $F_z=\pm1$. Let $q$ be the mean of $I_z$ in the $F_z=+1$ state; in the other it is $-q$. The operators $I_\pm$ change $F_z$ by one unit and cannot connect $+1$ with $-1$. To first order only $-(\Delta_{so}/3)I_z\sigma_z$ acts in the pair. It gives $-q\Delta_{so}/3$ for parallel and $+q\Delta_{so}/3$ for antiparallel spin, so

$$S\simeq\tfrac23\,q\,\Delta_{so}.$$

Because $I_z$ has no eigenvalue above 1, $q\le1$. If the envelope is not distorted, $q=k_1$ and the leading strong-field result of (d) returns.

How large is the distortion? The crystal field takes the $F_z=1$ ground state of $H_0$ out of itself with total strength $\Delta_{cr}\sqrt{\langle I_z^4\rangle-\langle I_z^2\rangle^2}$. Here $I_z^4=I_z^2$, and part (a) gives $\langle I_z^2\rangle=(1-w)+\frac7{10}w=1-0.3w$. The strength is therefore

$$V=\Delta_{cr}\sqrt{0.3w\,(1-0.3w)} .$$

It vanishes for a pure $s$ envelope. For the $F_z=\pm1$ pair, the projection in (a) thus needs $V$, rather than $\Delta_{cr}$ itself, to be small against the gap to excited levels of the same parity.

## (f) Evaluate the splitting for 4H-SiC

*Use the rough typical values $\gamma_1=2.8$, $\gamma=0.6$, $\varepsilon=9.8$, $\Delta_{cr}=60$ meV and $\Delta_{so}=9$ meV.*

**Solution.** The envelope problem was diagonalized numerically, with 14 Gaussian radial functions for each of $L=0,2,4$. Without $H_1$ the binding energy is 66.5 meV, the gap to the next even-parity level is about 49 meV, and $w=0.0886$. Then

$$k_1=1-1.5(0.0886)=0.867,\qquad k_2=1-0.9(0.0886)=0.920,$$

$$\delta=0.920\times60=55.2\ \text{meV},\qquad \Lambda=0.867\times9=7.80\ \text{meV}.$$

The square root in the boxed formula is $\sqrt{3048-287+61}=53.1$ meV, and

$$S=\tfrac12(55.21+7.80-53.12)\simeq4.9\ \text{meV}.$$

The weak-field law would give $2\delta/3=36.8$ meV, more than seven times as much. The strong-field limit $2\Lambda/3=5.20$ meV is 5% above the six-state value. The lower $|m|=\frac12$ doublet has only a 0.40 share of $J=\frac32$ character, close to the value $\frac13$ of the pure state $|1,\downarrow\rangle$. The cubic quartet is therefore a poor starting point here.

The next table compares the six-state formula with diagonalization of the full $H$, at fixed $\Delta_{so}=9$ meV. All entries are in meV.

| $\Delta_{cr}$ | $2\delta/3$ | six-state $S$ | full $S$ |
|---:|---:|---:|---:|
| 1 | 0.61 | 0.59 | 0.59 |
| 5 | 3.07 | 2.39 | 2.39 |
| 20 | 12.27 | 4.39 | 4.39 |
| 60 | 36.81 | 4.95 | 4.95 |

The agreement persists even though 60 meV exceeds the gap of about 49 meV. Part (e) shows why the distortion is modest: $0.3w=0.0266$, so $V=60\sqrt{0.0266\times0.973}\simeq10$ meV, about one fifth of the gap. This covers only the $F_z=\pm1$ pair. The $F_z=0$ state is lifted among the excited envelopes and mixes with them, but it enters $S$ only through the small second-order term below. The diagonalization gives $q=0.869$ at the full crystal field, hardly different from $k_1=0.867$. First order in spin-orbit coupling then yields $\frac23(0.869)(9)=5.21$ meV. The second-order term from (d), $-2\Lambda^2/(9\delta)=-0.25$ meV, accounts for most of the difference from the full result.

## (g) How far does the result carry over to a real acceptor?

**Solution.** The binding energy, measured from the valence edge including both fields, is 65 meV in this model, whereas aluminium in 4H-SiC is bound by roughly 200 meV. The model mass along c for the $I_z=\pm1$ holes, $1/(\gamma_1-2\gamma)=0.63\,m_0$, is also far below the rough 4H value of $1.7\,m_0$. Two additions estimate what these faults do to $S$. The first is a kinetic term proportional to $k_z^2I_z^2$, chosen to give $1.7\,m_0$ along c. The second is an attractive central cell $-U\exp(-r^2/r_0^2)$ with $r_0=0.19$ nm, about one bond length, and $U$ fitted to 200 meV binding. The crystal field and $\Delta_{so}$ are held fixed.

| Model | Binding (meV) | $q$ | $S$ (meV) |
|---|---:|---:|---:|
| bare | 65 | 0.869 | 4.95 |
| heavy mass along c | 88 | 0.880 | 5.12 |
| central cell | 200 | 0.852 | 4.86 |
| both | 200 | 0.870 | 5.15 |

The binding triples, yet $S$ moves by no more than about 4% from the bare value. Under these two additions the leading term $\frac23q\Delta_{so}$ is steady because $q$ hardly changes. In the last row the rise of $S$ comes almost entirely from the negative second-order term in $\Delta_{so}$, which shrinks mainly because the $F_z=0$ states lie further above the ground pair. In this model the splitting is about 5 meV, which as a temperature $S/k_B$ is roughly 60 K. The estimate inherits the uncertainty of $\Delta_{so}$ almost in proportion, and it also depends on $\gamma$, since a larger $\gamma$ raises $w$ and lowers $q$. It is much less sensitive to the crystal field: the earlier table shows that reducing $\Delta_{cr}$ from 60 to 20 meV lowers $S$ by about 11%. This matters because the hexagonal and cubic silicon sites of 4H-SiC need not have the same local field.

The central cell used here is a spin-independent model potential. At 200 meV binding the envelope is compact enough to make effective-mass theory itself doubtful, and the dopant may change the local spin-orbit coupling. Strain, coupling to lattice vibrations and any correction of the in-plane mass are also left out. The last omission is not small, because the difference of the two in-plane inverse masses sets the coupling between $I_z=+1$ and $I_z=-1$, and hence $q$. With $1.7\,m_0$ along c and the lighter in-plane mass kept, raising the heavier one from $0.63\,m_0$ to $1.0\,m_0$ lowers $S$ to about 4.5 meV, and raising it to $2.0\,m_0$ lowers $S$ to about 3.5 meV. The 4% shift is therefore the size of two particular corrections, not an error bar for aluminium.

For device statistics, compare $S$ with $k_BT=25.9$ meV at 300 K. The degeneracy factor of the neutral acceptor, counted from its ground doublet, is

$$g=2\big(1+e^{-S/k_BT}\big)=2\big(1+e^{-4.95/25.9}\big)=3.65 .$$

The third doublet of the six-state model lies $37.1+21.0=58.1$ meV above the ground state and would add 0.21. In the full $H$ this doublet is mixed with excited envelopes, and with both corrections of the last table the lowest $F_z=0$ level lies about 140 meV up, so 0.21 is only indicative. Excited envelopes are not counted. In the bare model, bound by only 65 meV, odd-parity levels begin about 43 meV above the ground state, and those below 58 meV alone would add about 3 to $g$. Odd envelopes vanish at the origin and feel a short-range central cell only weakly, so for an acceptor bound by 200 meV they lie far higher above the ground state. A factor near 4 at room temperature is therefore reasonable for such a deep acceptor, while for $k_BT\ll S$ the factor tends to 2.

Numbers in the example were calculated in double precision.
